**Evaporation and the strength of a dilute HF bath**

The program shows that a dilute HF bath becomes richer in HF when the vapour leaving it is poorer in HF than the liquid. Here x and y are the HF mole fractions in liquid and vapour, and α is the volatility of HF relative to water. In open air, enrichment requires a relative humidity below a_w(1 − κα), where a_w is the water activity and κ the HF-to-water ratio of gas-transfer coefficients. The program asserts that the liquid model obeys the Gibbs–Duhem relation and that the Rayleigh integral agrees with the removal of 5000 small vapour portions. It also asserts the critical humidity and the final compositions against direct integration of the fluxes. For a 20 kg, 1 wt% bath that loses 10% of its mass, the output gives 1.099 wt% when pure vapour is removed and 1.088 wt% in air at 45% humidity. At 95% humidity the same mass loss weakens the bath to 0.85 wt%. The model uses round, effective parameters for the dilute side, and the output also sizes HF consumption, rinse-water dilution and evaporative cooling. The two etch depths assume ideal-solution speciation without dimers and a rate linear in HF and HF₂⁻; they are not general bounds, since a rate term quadratic in concentration would grow faster.

## Numerical verification

```python
"""
Result under test: evaporation enriches a dilute HF bath when its vapour is
poorer in HF than the liquid; in air this requires h < a_w*(1-kappa*alpha).
x, y: HF mole fractions in liquid and vapour; w: HF mass fraction.
alpha: volatility of HF relative to water; alpha0: its dilute limit.
x_az: azeotrope; h: relative humidity at bath temperature.
a_w: water activity; kappa: HF/water gas-transfer coefficient ratio.
The liquid model is an effective dilute-side model with round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

M = np.array([20.006, 18.015]) * 1e-3       # kg/mol: HF, water
T = 298.15                                  # K
P_W = 3200.0                                # Pa, rough water vapour pressure
ALPHA0, X_AZ = 0.10, 0.35
BATH, W0, LEFT = 20.0, 0.01, 0.90           # kg, mass fraction, mass ratio
RH = 0.45
start = BATH * np.array([W0, 1 - W0]) / M
x0 = start[0] / start.sum()


def pressures(x, alpha0=ALPHA0):
    a = np.log(alpha0) / (2 * X_AZ)
    p1 = alpha0 * P_W * np.exp(-a)
    return (x * p1 * np.exp(a * (1 - x)**2),
            (1 - x) * P_W * np.exp(a * x**2))


def alpha(x):
    return ALPHA0**(1 - x / X_AZ)


def vapour(x):
    return alpha(x) * x / (1 - x + alpha(x) * x)


def activity(x):
    return pressures(x)[1] / P_W


def weight(n):
    return n[0] * M[0] / (n @ M)


def evaporate(n0, left, humidity=0.0, kappa=1.0, law=pressures):
    """Integrate both fluxes against the logarithm of remaining mass."""
    def rates(_, n):
        p_hf, p_water = law(n[0] / n.sum())
        flux = np.array([kappa * p_hf, p_water - humidity * P_W])
        return (n @ M) * flux / (flux @ M)
    run = solve_ivp(rates, (0, np.log(left)), n0, method="DOP853",
                    rtol=1e-10, atol=1e-11)
    assert run.success
    return run.y[:, -1]


# Thermodynamic consistency, volatility formula and pressure minimum.
for x in (0.01, 0.10, 0.30):
    d = 1e-5
    slopes = (np.log(pressures(x + d)) - np.log(pressures(x - d))) / (2 * d)
    assert abs(x * slopes[0] + (1 - x) * slopes[1]) < 1e-6
    p = pressures(x)
    assert abs((p[0] / p[1]) / (x / (1 - x)) / alpha(x) - 1) < 1e-10
lowest = minimize_scalar(lambda x: sum(pressures(x)), bounds=(0.05, 0.6),
                         method="bounded", options={"xatol": 1e-9})
assert abs(lowest.x - X_AZ) < 1e-5

# Rayleigh integral against removal of many small vapour portions.


def mass_ratio(x):
    log_moles = quad(lambda u: 1 / (vapour(u) - u), x0, x)[0]
    mean = x * M[0] + (1 - x) * M[1]
    mean0 = x0 * M[0] + (1 - x0) * M[1]
    return np.exp(log_moles) * mean / mean0


x_rayleigh = brentq(lambda x: mass_ratio(x) - LEFT, x0, 2 * x0)
w_rayleigh = x_rayleigh * M[0] / (x_rayleigh * M[0] + (1 - x_rayleigh) * M[1])
portions, liquid = 5000, start.copy()
for _ in range(portions):
    p = np.array(pressures(liquid[0] / liquid.sum()))
    y = p / p.sum()
    liquid -= y * BATH * (1 - LEFT) / portions / (y @ M)
assert abs(weight(liquid) / w_rayleigh - 1) < 1e-5

dry = evaporate(start, LEFT)
humid = evaporate(start, LEFT, RH)
wet = evaporate(start, LEFT, 0.95)
assert abs(weight(dry) / w_rayleigh - 1) < 1e-7
alpha_air = alpha(x0) / (1 - RH / activity(x0))
for result, exponent in ((dry, alpha(x0)), (humid, alpha_air)):
    # The power law neglects small changes of activity and HF mass.
    assert abs(weight(result) / (W0 * LEFT**(exponent - 1)) - 1) < 1e-3
    assert weight(result) > W0 and result[0] < start[0]
    assert result[0] * M[0] / BATH < W0
assert weight(wet) < W0

# Raoult's law with 1 atm as a lower bound for pure HF vapour pressure.
raoult = evaporate(start, LEFT,
                   law=lambda x: (x * const.atm, (1 - x) * P_W))
assert weight(raoult) < W0

# Critical humidity: locate zero composition change from integrated fluxes.
h_critical = activity(x0) * (1 - alpha(x0))


def composition_change(h):
    n = evaporate(start, 0.99, h)
    return n[0] / n.sum() - x0


h_found = brentq(composition_change, 0.5, 0.95)
assert abs(h_found - h_critical) < 1e-6

# Long evaporation reaches the azeotrope or the lower humid-air endpoint.
x_air = brentq(lambda x: activity(x) * (1 - alpha(x)) - RH, 1e-4, X_AZ)
for initial_x in (x0, 0.42):
    n = evaporate(np.array([initial_x, 1 - initial_x]) * 1000, 1e-4)
    assert abs(n[0] / n.sum() - X_AZ) < 1e-3
    assert (n[0] / n.sum() - X_AZ) * (initial_x - X_AZ) > 0
n = evaporate(start, 1e-4, RH)
assert abs(n[0] / n.sum() - x_air) < 1e-3 and x_air < X_AZ

# Acid equilibria; rough constants and a density of 1 kg/L.
K_ACID, K_PAIR = 6.8e-4, 5.0                # mol/L, L/mol


def species(w):
    total = w / M[0]                       # mol/L

    def ions(hf):
        f = np.sqrt(K_ACID * hf / (1 + K_PAIR * hf))
        return f, K_PAIR * hf * f
    hf = brentq(lambda a: a + ions(a)[0] + 2 * ions(a)[1] - total,
                1e-12, total, xtol=1e-14)
    f, pair = ions(hf)
    proton = f + pair
    assert abs(proton * f / hf / K_ACID - 1) < 1e-9
    assert abs(hf + f + 2 * pair - total) < 1e-9
    return np.array([hf, pair]), 1 - hf / total


before, ionized = species(W0)
after, _ = species(weight(humid))
growth = after / before
assert np.all(growth > 1)

# Rough gas film, thermal load and wafer-lot estimates.
AREA, DIFFUSION, FILM = 0.10, 2.5e-5, 5e-3  # m2, m2/s, m
p_hf, p_water = pressures(x0)
flux = DIFFUSION / FILM * np.array([p_hf, p_water - RH * P_W]) / (const.R * T)
loss_rate = AREA * (flux @ M)
heat = AREA * flux[1] * 44000.0
cooling = heat * 3600 / (BATH * 4180.0)
wafer_area = 50 * 2 * np.pi * 0.15**2
hf_lot = 6 * wafer_area * 10e-9 * 2200 / 0.06008 * M[0]
excess = humid @ M * (weight(humid) - W0)
rinse = wafer_area * 10e-6 * 1000


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Bath mass", BATH, "kg", 1)
show("Initial HF", 100 * W0, "wt%")
show("Temperature", T - 273.15, "deg C", 1)
show("Mass evaporated", 100 * (1 - LEFT), "%", 1)
show("Water vapour pressure, rough", P_W / 1000, "kPa", 2)
show("Dilute-limit alpha0", ALPHA0, "(dimensionless)")
show("Azeotrope", X_AZ, "mole fraction")
w_az = X_AZ * M[0] / (X_AZ * M[0] + (1 - X_AZ) * M[1])
show("Azeotrope", 100 * w_az, "wt%", 1)
show("Model parameter A", np.log(ALPHA0) / (2 * X_AZ), "(dimensionless)")
show("Initial liquid x", x0, "mole fraction", 5)
show("Initial vapour y", vapour(x0), "mole fraction", 6)
show("Initial alpha", alpha(x0), "(dimensionless)", 4)
show("Initial water activity", activity(x0), "(dimensionless)", 4)
show("Raoult alpha, lower bound", const.atm / P_W, "(dimensionless)", 1)
show("Raoult HF after loss, upper estimate", 100 * weight(raoult), "wt%", 4)
show("Initial HF inventory", 1000 * start[0] * M[0], "g", 1)
for name, result in (("Pure vapour removal", dry), ("45% RH", humid),
                     ("95% RH", wet)):
    show(name + ", final HF", 100 * weight(result), "wt%", 4)
    show(name + ", HF inventory", 1000 * result[0] * M[0], "g", 2)
show("45% RH, topped up with water", 100 * humid[0] * M[0] / BATH, "wt%", 4)
show("Effective alpha at 45% RH", alpha_air, "(dimensionless)", 4)
show("Critical RH", 100 * h_critical, "%", 2)
show("Final humid-air composition", x_air, "mole fraction", 4)
w_air = x_air * M[0] / (x_air * M[0] + (1 - x_air) * M[1])
show("Final humid-air composition", 100 * w_air, "wt%", 2)
for left in (0.5, 0.2, 0.1):
    a, b = evaporate(start, left), evaporate(start, left, RH)
    print(f"Mass left {100*left:.0f} %: pure vapour {100*weight(a):.3f}, "
          f"45% RH {100*weight(b):.3f} wt%")
for a0 in (0.05, 0.20):
    n = evaporate(start, LEFT, RH, law=lambda x: pressures(x, a0))
    show(f"45% RH final HF for alpha0={a0:.2f}", 100 * weight(n), "wt%", 4)
for kappa in (0.8, 1.2):
    n = evaporate(start, LEFT, RH, kappa)
    show(f"45% RH final HF for kappa={kappa:.1f}", 100 * weight(n), "wt%", 4)
show("Fluoride in ionic form", 100 * ionized, "%", 2)
show("HF concentration growth factor", growth[0], "(dimensionless)", 4)
show("HF2- concentration growth factor", growth[1], "(dimensionless)", 4)
show("Nominal 10 nm etch, linear rate law, lower", 10 * growth.min(), "nm", 2)
show("Nominal 10 nm etch, linear rate law, upper", 10 * growth.max(), "nm", 2)
print(f"Gas film: area {AREA:.2f} m2, D {DIFFUSION:.1e} m2/s, "
      f"thickness {1000*FILM:.1f} mm")
show("Mass loss rate at 45% RH", loss_rate * 86400, "kg/day", 3)
show("Time for stated loss at initial rate",
     BATH * (1 - LEFT) / loss_rate / 86400, "days", 2)
show("HF at liquid surface", 1e6 * p_hf / const.atm, "ppm by volume", 1)
show("Evaporative heat load", heat, "W", 2)
show("Initial cooling if unheated", cooling, "K/h", 3)
show("HF used: 50 wafers, 300 mm, two sides, 10 nm", 1000 * hf_lot, "g", 3)
show("HF used per lot / initial HF", 100 * hf_lot / (BATH * W0), "%", 3)
show("Lots whose HF use cancels humid enrichment", excess / hf_lot, "lots", 1)
show("Rinse carried in by 10 um film", 1000 * rinse, "g/lot", 1)
show("Dilution by this rinse", 100 * rinse / (BATH + rinse), "%/lot", 3)
print("tests ok")
```

Printed output:

```
Bath mass: 20.0 kg
Initial HF: 1.000 wt%
Temperature: 25.0 deg C
Mass evaporated: 10.0 %
Water vapour pressure, rough: 3.20 kPa
Dilute-limit alpha0: 0.100 (dimensionless)
Azeotrope: 0.350 mole fraction
Azeotrope: 37.4 wt%
Model parameter A: -3.289 (dimensionless)
Initial liquid x: 0.00901 mole fraction
Initial vapour y: 0.000964 mole fraction
Initial alpha: 0.1061 (dimensionless)
Initial water activity: 0.9907 (dimensionless)
Raoult alpha, lower bound: 31.7 (dimensionless)
Raoult HF after loss, upper estimate: 0.0534 wt%
Initial HF inventory: 200.0 g
Pure vapour removal, final HF: 1.0986 wt%
Pure vapour removal, HF inventory: 197.75 g
45% RH, final HF: 1.0883 wt%
45% RH, HF inventory: 195.90 g
95% RH, final HF: 0.8545 wt%
95% RH, HF inventory: 153.81 g
45% RH, topped up with water: 0.9795 wt%
Effective alpha at 45% RH: 0.1944 (dimensionless)
Critical RH: 88.56 %
Final humid-air composition: 0.1965 mole fraction
Final humid-air composition: 21.35 wt%
Mass left 50 %: pure vapour 1.853, 45% RH 1.740 wt%
Mass left 20 %: pure vapour 4.145, 45% RH 3.554 wt%
Mass left 10 %: pure vapour 7.483, 45% RH 5.937 wt%
45% RH final HF for alpha0=0.05: 1.0994 wt%
45% RH final HF for alpha0=0.20: 1.0669 wt%
45% RH final HF for kappa=0.8: 1.0928 wt%
45% RH final HF for kappa=1.2: 1.0838 wt%
Fluoride in ionic form: 10.60 %
HF concentration growth factor: 1.0886 (dimensionless)
HF2- concentration growth factor: 1.1025 (dimensionless)
Nominal 10 nm etch, linear rate law, lower: 10.89 nm
Nominal 10 nm etch, linear rate law, upper: 11.03 nm
Gas film: area 0.10 m2, D 2.5e-05 m2/s, thickness 5.0 mm
Mass loss rate at 45% RH: 0.544 kg/day
Time for stated loss at initial rate: 3.67 days
HF at liquid surface: 30.2 ppm by volume
Evaporative heat load: 15.36 W
Initial cooling if unheated: 0.661 K/h
HF used: 50 wafers, 300 mm, two sides, 10 nm: 0.311 g
HF used per lot / initial HF: 0.155 %
Lots whose HF use cancels humid enrichment: 51.2 lots
Rinse carried in by 10 um film: 70.7 g/lot
Dilution by this rinse: 0.352 %/lot
tests ok
```
